# Triple-dipole dispersion between ligands: repulsive in a triangle, attractive in a line: test program

```python
# RESULT UNDER TEST: the leading nonadditive dispersion energy of three units is
#   E3 = C9 (1 + 3 cos t1 cos t2 cos t3) / (r12 r23 r31)^3,
#   C9 = (3/pi) * integral over w from 0 to infinity of a1(iw) a2(iw) a3(iw),
# repulsive for an equilateral triplet and attractive for a collinear one.
# Symbols: t = interior angles, r = side lengths, a(iw) = dipole polarizability
# at imaginary frequency, C6 = pair coefficient (E2 = -C6/r^6).
# Internal units are atomic units; the worked example is printed in nm and meV.
import itertools
import math
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.spatial.transform import Rotation
from pyscf import gto, scf, mp, ao2mo

BOHR_NM = const.physical_constants['Bohr radius'][0] * 1e9
HARTREE_MEV = const.physical_constants['Hartree energy in eV'][0] * 1e3
PAIRS = [(0, 1), (1, 2), (2, 0)]


def dipole_tensor(vector):
    r = np.linalg.norm(vector)
    u = vector / r
    return (3 * np.outer(u, u) - np.eye(3)) / r**3


def shape_from_trace(p):
    """E3/C9 from the product of the three dipole tensors."""
    t = [dipole_tensor(p[j] - p[i]) for i, j in PAIRS]
    return -np.trace(t[0] @ t[1] @ t[2]) / 3


def shape_from_sides(a, b, c):
    """E3/C9 from the angular formula, angles by the cosine rule."""
    x, y, z = b*b + c*c - a*a, a*a + c*c - b*b, a*a + b*b - c*c
    return (1 + 3*x*y*z / (8*(a*b*c)**2)) / (a*b*c)**3


def bent(angle, bond=1.0):
    """Two equal bonds meeting at the given apex angle."""
    return bond * np.array([[1.0, 0, 0], [0, 0, 0],
                            [math.cos(angle), math.sin(angle), 0]])


def sides(p):
    return [np.linalg.norm(p[i] - p[j]) for i, j in PAIRS]


# ---- geometry: trace against angular formula, and bounds of the factor ----
rng = np.random.default_rng(7)
factors = []
for _ in range(3000):
    p = rng.normal(size=(3, 3))
    s = sides(p)
    value = shape_from_trace(p) * np.prod(s)**3
    assert abs(value - shape_from_sides(*s) * np.prod(s)**3) < 1e-7
    factors.append(value)
factor_triangle = shape_from_trace(bent(math.pi/3))
factor_line = shape_from_trace(bent(math.pi)) * 2**3
assert abs(factor_triangle - 11/8) < 1e-12 and abs(factor_line + 2) < 1e-12
assert min(factors) > -2 - 1e-7 and max(factors) < 11/8 + 1e-7

# ---- bending at fixed bonds: closed law, monotonic fall, sign change ----
angles = np.linspace(math.pi/3, math.pi, 400)
bend = np.array([shape_from_trace(bent(t)) for t in angles])
sh = np.sin(angles/2)
assert np.allclose(bend, (1 + 3*sh**2 - 6*sh**4) / (8*sh**3), atol=1e-11)
assert np.all(np.diff(bend) < 0)
zero_angle = brentq(lambda t: shape_from_trace(bent(t)), 1.5, 3.0)
assert abs(math.cos(zero_angle) - (3 - math.sqrt(33))/6) < 1e-9


# ---- no pair potential can imitate E3: mixed derivative in two sides ----
def trace_from_side_lengths(a, b, c):
    x = (b*b + c*c - a*a) / (2*c)
    return shape_from_trace(np.array([[0, 0, 0], [c, 0, 0],
                                      [x, math.sqrt(b*b - x*x), 0]]))


h = 1e-3
mixed = sum(i*j*trace_from_side_lengths(1 + i*h, 1 + j*h, 1.0)
            for i in (1, -1) for j in (1, -1)) / (4*h*h)
assert abs(mixed - 111/8) < 0.01

# ---- frequency quadrature on the half line ----
x, wx = np.polynomial.legendre.leggauss(48)
freq = 0.6 * (1 + x) / (1 - x)
weight = wx * 1.2 / (1 - x)**2

# ---- exact diagonalization of three unequal anharmonic s-p atoms ----
gaps = [0.4, 0.5, 0.7]          # excitation energies, transition dipole 1


def on_atom(op, k):
    ops = [np.eye(4)] * 3
    ops[k] = op
    return np.kron(np.kron(ops[0], ops[1]), ops[2])


H0 = sum(on_atom(np.diag([0, g, g, g]), k) for k, g in enumerate(gaps))
dip = []
for k in range(3):
    comps = []
    for axis in range(3):
        d = np.zeros((4, 4))
        d[0, axis+1] = d[axis+1, 0] = 1
        comps.append(on_atom(d, k))
    dip.append(comps)


def exact_nonadditive(p, sign):
    couplings = []
    for i, j in PAIRS:
        t = dipole_tensor(p[j] - p[i])
        couplings.append(-sign * sum(t[m, n] * dip[i][m] @ dip[j][n]
                                     for m in range(3) for n in range(3)))
    ground = lambda v: np.linalg.eigvalsh(H0 + v)[0]
    return ground(sum(couplings)) - sum(ground(v) for v in couplings)


model_alpha = [2*g / (g*g + freq**2) for g in gaps]
model_c9 = 3/math.pi * np.sum(weight * np.prod(model_alpha, axis=0))
model_ratio = []
for p in (bent(math.pi/3, 15.0), bent(math.pi, 15.0),
          np.array([[0, 0, 0], [14.0, 0, 0], [4.0, 15.0, 3.0]])):
    plus, minus = exact_nonadditive(p, 1), exact_nonadditive(p, -1)
    predicted = model_c9 * shape_from_sides(*sides(p))
    # the part odd in the coupling removes the fourth-order energy
    model_ratio.append((plus - minus) / 2 / predicted)
    assert abs(model_ratio[-1] - 1) < 5e-3
    assert plus * predicted > 0

# ---- methane: time-dependent Hartree-Fock polarizability ----
CH_NM = 0.109
q = CH_NM / BOHR_NM / math.sqrt(3)
atoms = np.array([[0, 0, 0], [q, q, q], [q, -q, -q], [-q, q, -q], [-q, -q, q]])
mol = gto.M(atom=[(s, tuple(r)) for s, r in zip('CHHHH', atoms)],
            unit='Bohr', basis='aug-cc-pvdz', verbose=0)
r_ao = mol.intor_symmetric('int1e_r')
core = scf.hf.get_hcore(mol)


def run_scf(field):
    m = scf.RHF(mol)
    hcore = core + field * r_ao[2]
    m.get_hcore = lambda *args: hcore
    m.conv_tol = 1e-12
    m.kernel()
    assert m.converged
    return m


FIELD = 0.003
mf, mf_field = run_scf(0.0), run_scf(FIELD)
nocc = mol.nelectron // 2
occ, vir = mf.mo_coeff[:, :nocc], mf.mo_coeff[:, nocc:]
nvir = vir.shape[1]
n = nocc * nvir
ovov = ao2mo.general(mf._eri, (occ, vir, occ, vir), compact=False)
ovov = ovov.reshape(nocc, nvir, nocc, nvir)
oovv = ao2mo.general(mf._eri, (occ, occ, vir, vir), compact=False)
oovv = oovv.reshape(nocc, nocc, nvir, nvir)
gap = (mf.mo_energy[None, nocc:] - mf.mo_energy[:nocc, None]).ravel()
direct = ovov.reshape(n, n)
crossed = ovov.transpose(0, 3, 2, 1).reshape(n, n)
ladder = oovv.transpose(0, 2, 1, 3).reshape(n, n)
a_plus_b = np.diag(gap) + 4*direct - crossed - ladder
a_minus_b = np.diag(gap) + crossed - ladder
mu = np.array([(occ.T @ r @ vir).ravel() for r in r_ao])
static = 4 * mu @ np.linalg.solve(a_plus_b, mu.T)
alpha0 = static[2, 2]
assert np.allclose(static, alpha0*np.eye(3), atol=1e-4)
ev, evec = np.linalg.eigh(a_minus_b)
root = (evec * np.sqrt(ev)) @ evec.T
omega2, modes = np.linalg.eigh(root @ a_plus_b @ root)
assert omega2[0] > 0
omega = np.sqrt(omega2)
strength = 4 * (modes.T @ (root @ mu[2]))**2
alpha = (strength / (omega2 + freq[:, None]**2)).sum(axis=1)

alpha_ff = -2 * (mf_field.e_tot - mf.e_tot) / FIELD**2
assert abs(alpha_ff/alpha0 - 1) < 3e-3
mp2_total = [m.e_tot + mp.MP2(m).kernel()[0] for m in (mf, mf_field)]
alpha_mp2 = -2 * (mp2_total[1] - mp2_total[0]) / FIELD**2

C6 = 3/math.pi * np.sum(weight * alpha**2)
C9 = 3/math.pi * np.sum(weight * alpha**3)
# same coefficients from perturbation sums over the excited states
keep = strength > 1e-9
w, d2 = omega[keep], (strength / (2*omega))[keep]
c6_sum = 6 * np.sum(np.outer(d2, d2) / (w[:, None] + w[None, :]))
ea, eb, ec = w[:, None, None], w[None, :, None], w[None, None, :]
orderings = 0
for first, last in itertools.permutations([ea + eb, eb + ec, ec + ea], 2):
    orderings = orderings + 1 / (first * last)
c9_sum = 3 * np.einsum('i,j,k,ijk->', d2, d2, d2, orderings)
assert abs(c6_sum/C6 - 1) < 1e-5 and abs(c9_sum/C9 - 1) < 1e-5


# ---- dipole coupling to all orders ----
def coupled_nonadditive(p):
    blocks = []
    for i, j in PAIRS:
        m = np.zeros((9, 9))
        t = dipole_tensor(p[j] - p[i])
        m[3*i:3*i+3, 3*j:3*j+3] = t
        m[3*j:3*j+3, 3*i:3*i+3] = t
        blocks.append(m)

    def energy(m):
        mats = np.eye(9) - alpha[:, None, None] * m
        sign, logdet = np.linalg.slogdet(mats)
        assert np.all(sign > 0)
        return np.sum(weight * logdet) / (2*math.pi)
    return energy(sum(blocks)) - sum(energy(m) for m in blocks)


# ---- worked example: methyl-covered surface ----
DENSITY = 5.0                   # ligands per nm^2, rough
R_nm = math.sqrt(2 / (math.sqrt(3) * DENSITY))
R = R_nm / BOHR_NM
pair = -C6 / R**6 * HARTREE_MEV
unit3 = C9 / R**9 * HARTREE_MEV
tri, line = bent(math.pi/3, R), bent(math.pi, R)
e3_tri, e3_line = (C9*shape_from_trace(p)*HARTREE_MEV for p in (tri, line))
e2_tri, e2_line = (-C6*sum(s**-6 for s in sides(p))*HARTREE_MEV
                   for p in (tri, line))
assert e3_tri > 0 > e3_line and e2_tri + e3_tri < 0 and e2_line + e3_line < 0
all_tri, all_line = (coupled_nonadditive(p)*HARTREE_MEV for p in (tri, line))
for p in (tri, line):
    far = 4 * p
    assert abs(coupled_nonadditive(far)/(C9*shape_from_trace(far)) - 1) < 0.01


def sums_per_site(points):
    """Pair and triple lattice sums per site, unit spacing, origin excluded."""
    r = np.linalg.norm(points, axis=1)
    c = np.linalg.norm(points[:, None] - points[None], axis=2)
    i, j = np.nonzero(c > 0.5)
    return np.sum(r**-6)/2, np.sum(shape_from_sides(r[i], r[j], c[i, j]))/6


def hexagonal(radius):
    m = np.arange(-2*radius, 2*radius + 1)
    a, b = np.meshgrid(m, m)
    pts = np.stack([a + b/2, b*math.sqrt(3)/2], axis=-1).reshape(-1, 2)
    r = np.linalg.norm(pts, axis=1)
    return pts[(r > 0.5) & (r < radius + 1e-6)]


hex2, hex3 = sums_per_site(hexagonal(12))
assert abs(sums_per_site(hexagonal(7))[1]/hex3 - 1) < 5e-3
row_points = np.array([[k, 0.0] for k in range(-40, 41) if k])
row2, row3 = sums_per_site(row_points)
m = np.arange(1, 200.0)
row_direct = -2*np.sum(1/(m[:, None]*m[None]*(m[:, None] + m[None]))**3)
assert abs(row3/row_direct - 1) < 1e-4
assert hex3 > 0 > row3

# ---- sizes of neglected effects ----
# molecular extent: polarizability shared equally by the five atoms
spread = {}
for name, p in (('triangle', tri), ('line', line)):
    ratios = []
    for k in range(300):
        rot = Rotation.random(3, random_state=k)
        s = [p[i] + rot[i].apply(atoms) for i in range(3)]
        dist = lambda u, v: np.linalg.norm(u[:, None] - v[None], axis=2)
        ab, bc, ca = dist(s[0], s[1]), dist(s[1], s[2]), dist(s[2], s[0])
        total = shape_from_sides(ab[:, :, None], bc[None], ca.T[:, None, :])
        ratios.append(total.mean() / shape_from_trace(p))
    spread[name] = (np.mean(ratios), np.std(ratios))
# overlap damping of the pair term at the centre-to-centre distance only,
# range from the highest occupied level; closer atom sites are damped more
ip = -mf.mo_energy[nocc-1]
bx = 2*math.sqrt(2*ip)*R
damping = math.exp(-bx)*sum(bx**k/math.factorial(k) for k in range(7))
# retardation parameter: mean frequency times distance over light speed
mean_freq = 4*C6/(3*alpha0**2)
retardation = mean_freq * R * const.fine_structure
# substrate: image dipoles, frequency-independent permittivity (rough);
# this overstates the screening, and each unit's own image is left out
EPS, HEIGHT_NM = 3.0, 0.30
reflect = (EPS - 1)/(EPS + 1)
image = dipole_tensor(np.array([R, 0, 2*HEIGHT_NM/BOHR_NM]))
green = dipole_tensor(np.array([R, 0, 0])) \
    + reflect * image @ np.diag([-1, -1, 1])
substrate_shift = pair * (np.sum(green**2)*R**6/6 - 1)
# parallel permanent dipoles of bound ligands, upright on the surface,
# without their images in the substrate (rough)
DIPOLE_D = 0.5
dip_au = DIPOLE_D*1e-21/const.c/(const.e*BOHR_NM*1e-9)
dipole_rep = dip_au**2/R**3*HARTREE_MEV
TEMP = 473.0
kT = const.k*TEMP/const.e*1e3

print(f"Angular factor: triangle {factor_triangle:.4f}, line {factor_line:.4f}")
print(f"Sign-change apex angle, equal bonds: {math.degrees(zero_angle):.2f} deg")
print(f"Mixed side derivative of E3/C9, unit triangle: {mixed:.3f}")
print("Model atoms, exact third-order part / formula:")
print("  triangle %.5f, line %.5f, scalene %.5f" % tuple(model_ratio))
print(f"CH4 input C-H length: {CH_NM:.3f} nm; basis functions: {mol.nao}")
print(f"CH4 static polarizability, response: {alpha0:.3f} a.u.")
print(f"CH4 static polarizability, finite field HF: {alpha_ff:.3f} a.u.")
print(f"CH4 static polarizability, finite field MP2: {alpha_mp2:.3f} a.u.")
print(f"C6, quadrature: {C6:.2f} a.u.; sum over states: {c6_sum:.2f} a.u.")
print(f"C9, quadrature: {C9:.1f} a.u.; sum over states: {c9_sum:.1f} a.u.")
print(f"C6 converted: {C6*HARTREE_MEV*BOHR_NM**6:.3e} meV nm^6")
print(f"C9 converted: {C9*HARTREE_MEV*BOHR_NM**9:.3e} meV nm^9")
print(f"Ligand density (rough input): {DENSITY:.1f} per nm^2")
print(f"Hexagonal spacing R: {R_nm:.4f} nm")
print(f"One pair at R: {pair:.3f} meV; C9/R^9: {unit3:.4f} meV")
print(f"Triangle: pair sum {e2_tri:.3f} meV, E3 {e3_tri:+.4f} meV")
print(f"Line: pair sum {e2_line:.3f} meV, E3 {e3_line:+.4f} meV")
print(f"E3/|pair sum|: triangle {100*e3_tri/abs(e2_tri):+.3f} %, "
      f"line {100*e3_line/abs(e2_line):+.3f} %")
for deg in (90, 120, 150):
    f = shape_from_trace(bent(math.radians(deg)))
    print(f"Apex {deg} deg: E3 R^9/C9 = {f:+.4f}, E3 = {f*unit3:+.4f} meV")
print(f"Hexagonal layer sums per ligand: pair {hex2:.4f}, triple {hex3:+.4f}")
print(f"Hexagonal layer per ligand: pair {pair*hex2:.3f} meV, "
      f"triple {unit3*hex3:+.4f} meV")
print(f"Single row sums per ligand: pair {row2:.4f}, triple {row3:+.4f}")
print(f"Single row per ligand: pair {pair*row2:.3f} meV, "
      f"triple {unit3*row3:+.4f} meV")
print("Neglected effects:")
print(f"All-order dipole nonadditivity: triangle {all_tri:+.4f} meV, "
      f"line {all_line:+.4f} meV")
for name, (mean, dev) in spread.items():
    print(f"Atom-spread E3 / centre E3, {name}: mean {mean:.2f}, "
          f"orientation st. dev. {dev:.2f}")
print(f"Overlap damping of pair term, centre to centre: {100*damping:.3f} %")
print(f"Retardation parameter (frequency x R / c): {retardation:.4f}")
print(f"Substrate inputs (rough): permittivity {EPS:.1f}, "
      f"height {HEIGHT_NM:.2f} nm")
print(f"Substrate change of one pair energy (constant permittivity, no self-images): {substrate_shift:+.3f} meV")
print(f"Upright parallel dipoles of {DIPOLE_D:.1f} D (rough input): "
      f"{dipole_rep:+.3f} meV per pair")
print(f"Thermal energy at {TEMP:.0f} K (rough input): {kT:.1f} meV")
print("OK")
```

Printed output:

```
Angular factor: triangle 1.3750, line -2.0000
Sign-change apex angle, equal bonds: 117.22 deg
Mixed side derivative of E3/C9, unit triangle: 13.875
Model atoms, exact third-order part / formula:
  triangle 1.00000, line 1.00000, scalene 1.00000
CH4 input C-H length: 0.109 nm; basis functions: 59
CH4 static polarizability, response: 16.019 a.u.
CH4 static polarizability, finite field HF: 16.020 a.u.
CH4 static polarizability, finite field MP2: 16.539 a.u.
C6, quadrature: 117.71 a.u.; sum over states: 117.71 a.u.
C9, quadrature: 1380.7 a.u.; sum over states: 1380.7 a.u.
C6 converted: 7.033e-02 meV nm^6
C9 converted: 1.223e-04 meV nm^9
Ligand density (rough input): 5.0 per nm^2
Hexagonal spacing R: 0.4806 nm
One pair at R: -5.710 meV; C9/R^9: 0.0894 meV
Triangle: pair sum -17.131 meV, E3 +0.1230 meV
Line: pair sum -11.510 meV, E3 -0.0224 meV
E3/|pair sum|: triangle +0.718 %, line -0.194 %
Apex 90 deg: E3 R^9/C9 = +0.3536, E3 = +0.0316 meV
Apex 120 deg: E3 R^9/C9 = -0.0241, E3 = -0.0022 meV
Apex 150 deg: E3 R^9/C9 = -0.1975, E3 = -0.0177 meV
Hexagonal layer sums per ligand: pair 3.1879, triple +1.9186
Hexagonal layer per ligand: pair -18.204 meV, triple +0.1716 meV
Single row sums per ligand: pair 1.0173, triple -0.2723
Single row per ligand: pair -5.810 meV, triple -0.0244 meV
Neglected effects:
All-order dipole nonadditivity: triangle +0.1145 meV, line -0.0273 meV
Atom-spread E3 / centre E3, triangle: mean 1.49, orientation st. dev. 0.15
Atom-spread E3 / centre E3, line: mean 1.00, orientation st. dev. 0.06
Overlap damping of pair term, centre to centre: 0.054 %
Retardation parameter (frequency x R / c): 0.0405
Substrate inputs (rough): permittivity 3.0, height 0.30 nm
Substrate change of one pair energy (constant permittivity, no self-images): +0.420 meV
Upright parallel dipoles of 0.5 D (rough input): +1.406 meV per pair
Thermal energy at 473 K (rough input): 40.8 meV
OK
```
